# Computing extended Stevens operators with an exact integer recurrence: verification in Python

```python
# Extended Stevens operators by repeated commutation (hbar = 1).
# R_k = J+^k, R_{q-1} = [R_q, J-], R_q = J+^q P_q(z, X), z = Jz, X = J(J+1), N = 2J, s = J+m.
# P_q has integer coefficients a[j][i] of z^j X^i, F_kq = their gcd, p = P/F.
# O_k^0 = R_0/F, O_k^q = alpha (R+R^+)/(2F), O_k^-q = alpha (R-R^+)/(2iF),
# alpha = 1/2 for k even and q odd, else 1.  u = 2^-53.
# Round-off: float commutation error <= 5 k u A, A = sqrt(C(N+k,2k)); Horner error
# <= (2k+1) u kappa; integer grid recursion gives elements within 3.5 u.
import numpy as np, sympy as sp
from math import comb, factorial as fac, gcd, sqrt, prod, pi
from fractions import Fraction as Fr
from functools import lru_cache
from scipy.linalg import expm
from scipy import constants as const
from sympy.physics.wigner import clebsch_gordan
u = 2.0**-53
binom = lru_cache(None)(lambda n, r: comb(n, r) if r >= 0 else 0)

def lower(a, q):                      # coefficient recurrence P_q -> P_{q-1}
    n = len(a) - 1
    b = [[0]*((n+1)//2 + 1) for _ in range(n+2)]
    for m in range(n+2):
        for i in range(len(a[0])):
            if m >= 1: b[m][i] += (2*q+m-1)*a[m-1][i]
            if m <= n: b[m][i] += (q*(q-1) - m*(m+1)//2)*a[m][i]
        for j in range(m+1, n+1):
            sg = (-1)**(j-m); c1 = sg*binom(j, m); c2 = sg*(binom(j, m-1) + binom(j, m-2))
            for i in range((n-j)//2 + 1):
                b[m][i] -= c2*a[j][i]; b[m][i+1] += c1*a[j][i]
    return b
def raw_chain(k, one):
    P = {k: [[one]]}
    for q in range(k, 0, -1): P[q-1] = lower(P[q], q)
    return P
@lru_cache(None)
def chain(k):                         # primitive polynomials and F, gcd removed at each step
    p, F = {k: [[1]]}, {k: 1}
    for q in range(k, 0, -1):
        b = lower(p[q], q); g = gcd(*[c for r in b for c in r])
        p[q-1] = [[c//g for c in r] for r in b]; F[q-1] = F[q]*g
    return p, F
def ev(a, z, X): return sum(c*z**j*X**i for j, r in enumerate(a) for i, c in enumerate(r) if c)
@lru_cache(None)
def grid(N, k):                       # integer values P_q(s), s = 0..N-q, for k <= N
    P = {k: [1]*(N-k+1)}
    for q in range(k, 0, -1):
        v = P[q] + [0]
        P[q-1] = [(s*(N-s+1)*v[s-1] if s else 0) - (s+q)*(N-s-q+1)*v[s] for s in range(N-q+2)]
    return P
def denom(k, q): return chain(k)[1][q]*(1 if q == 0 else 4 if (k % 2 == 0 and q % 2) else 2)
def element(N, k, q, s):
    return float(Fr(grid(N, k)[q][s], denom(k, q)))*sqrt(prod((s+1+i)*(N-s-i) for i in range(q)))
def stevens(N, k, q):
    M = np.zeros((N+1, N+1), complex)
    for s in range(N-abs(q)+1): M[s+abs(q), s] = element(N, k, abs(q), s)
    return M if q == 0 else M + M.T if q > 0 else (M - M.T)/1j
def spin(N):
    Jp = np.diag([sqrt((s+1)*(N-s)) for s in range(N)], -1)
    return Jp, Jp.T.copy(), np.diag([s - N/2 for s in range(N+1)])
def int_spin(N):                      # integer basis; third matrix is 2 Jz
    A = [np.zeros((N+1, N+1), object) for _ in range(3)]
    for s in range(N): A[0][s+1, s] = 1; A[1][s, s+1] = (s+1)*(N-s)
    for s in range(N+1): A[2][s, s] = 2*s - N
    return A
def from_poly(N, k, q):
    p, F = chain(k); M = np.zeros((N+1, N+1), object)
    for s in range(N-q+1): M[s+q, s] = F[q]*ev(p[q], Fr(2*s-N, 2), Fr(N*(N+2), 4))
    return M
def rel(a, b):
    sc = np.max(np.abs(b)); return np.linalg.norm(a/sc - b/sc)/np.linalg.norm(b/sc)
com = lambda a, b: a@b - b@a
def norm2(N, k, q):                   # closed form of Tr(O^2)
    q = abs(q); r = Fr(fac(2*k)*fac(k-q), fac(k+q))*fac(k)**2*comb(N+k+1, 2*k+1)
    return float(r*(2 if q else 1)/denom(k, q)**2)

# exact nested matrix commutators against polynomials and grid, including k > 2J
for N in (4, 7, 10):
    Jp, Jm, _ = int_spin(N); Pw = np.eye(N+1, dtype=int).astype(object)
    for k in range(1, N+3):
        Pw = Pw.dot(Jp); R = Pw
        for q in range(k, 0, -1):
            R = R.dot(Jm) - Jm.dot(R)
            M = from_poly(N, k, q-1)
            assert (R == M).all()
            if k > N: assert (M == 0).all()
            else: assert [R[s+q-1, s] for s in range(N-q+2)] == grid(N, k)[q-1]
# generating function (J+ + 2t Jz - t^2 J-)^k
for N in (5, 6):
    Jp, Jm, Z2 = int_spin(N); co = [np.eye(N+1, dtype=int).astype(object)]
    for k in range(1, N+1):
        new = [0*Jp for _ in range(len(co)+2)]
        for j, c in enumerate(co):
            new[j] = new[j] + c.dot(Jp); new[j+1] = new[j+1] + c.dot(Z2); new[j+2] = new[j+2] - c.dot(Jm)
        co = new
        for q in range(k+1): assert (fac(k-q)*co[k-q] == from_poly(N, k, q)).all()
# stepwise gcd, leading coefficient, reflection, factor 2z+q, Legendre limit
x = sp.Symbol('x')
for k in range(1, 17):
    p, F = chain(k); P = raw_chain(k, 1)
    for q in range(k+1):
        assert gcd(*[c for r in P[q] for c in r]) == F[q]
        assert P[q] == [[F[q]*c for c in r] for r in p[q]]
        assert P[q][k-q][0] == fac(2*k)//fac(k+q)
        for z, X in ((Fr(3, 7), Fr(5, 3)), (Fr(11), Fr(-2, 9))):
            assert ev(p[q], -z-q, X) == (-1)**(k-q)*ev(p[q], z, X)
        if k % 2 == 0 and q % 2: assert p[q][k-q][0] % 2 == 0 and ev(p[q], Fr(-q, 2), Fr(7, 5)) == 0
    L = sp.Poly(sp.legendre(k, x), x)
    for i in range(k//2+1): assert P[0][k-2*i][i] == fac(k)*2**k*L.coeff_monomial(x**(k-2*i))
# Wigner-Eckart with exact Clebsch-Gordan coefficients; accuracy of the integer route
def we_error(N, k, q, s):
    J = sp.Rational(N, 2); m = s - J
    ref = (-1)**q*fac(k)*sp.sqrt(sp.Rational(fac(2*k)*fac(k-q)*comb(N+k+1, 2*k+1)*(2*k+1),
          fac(k+q)*(N+1)))*clebsch_gordan(J, k, J, m, q, m+q)/denom(k, q)
    val = element(N, k, q, s)
    if ref == 0:
        assert val == 0; return 0.0
    ref = ref.evalf(40); return float(abs((sp.Rational(val) - ref)/ref))
worst = max(we_error(7, k, q, s) for k in range(1, 8) for q in range(k+1) for s in range(8-q))
worst_hi = max(we_error(60, k, q, s) for k in (27, 45) for q in (0, 5, 14, 27) for s in (0, 9, 20, 30))
assert worst < 3.6*u and worst_hi < 3.6*u
# standard Stevens forms built from anticommutators
N = 9; Jp, Jm, Z = spin(N); I = np.eye(N+1); X = N*(N+2)/4; mp = np.linalg.matrix_power
Jx, Jy = (Jp+Jm)/2, (Jp-Jm)/2j
def ac(g, q):
    B = mp(Jp, q) + mp(Jm, q); return (g@B + B@g)/4
Zn = lambda n: mp(Z, n)
std = {(1, 1): Jx, (1, -1): Jy, (2, 0): 3*Zn(2)-X*I, (2, 1): ac(Z, 1), (2, 2): Jx@Jx-Jy@Jy,
       (2, -1): (Jy@Z+Z@Jy)/2, (2, -2): Jx@Jy+Jy@Jx, (3, 1): ac(5*Zn(2)-(X+.5)*I, 1), (3, 2): ac(Z, 2),
       (4, 0): 35*Zn(4)-(30*X-25)*Zn(2)+(3*X*X-6*X)*I, (4, 1): ac(7*Zn(3)-(3*X+1)*Z, 1),
       (4, 2): ac(7*Zn(2)-(X+5)*I, 2), (4, 3): ac(Z, 3), (4, 4): ac(I, 4),
       (6, 0): 231*Zn(6)-(315*X-735)*Zn(4)+(105*X*X-525*X+294)*Zn(2)+(-5*X**3+40*X*X-60*X)*I,
       (6, 2): ac(33*Zn(4)-(18*X+123)*Zn(2)+(X*X+10*X+102)*I, 2),
       (6, 3): ac(11*Zn(3)-(3*X+59)*Z, 3), (6, 4): ac(11*Zn(2)-(X+38)*I, 4), (6, 6): ac(I, 6)}
for (k, q), M in std.items(): assert rel(stevens(N, k, q), M) < 1e-13
# Casimir, trace orthogonality and norms, rotation about z
ops = [(k, q) for k in range(1, N+1) for q in range(-k, k+1)]
Uz = np.diag(np.exp(-0.37j*np.diag(Z))); unit = []
for k, q in ops:
    O = stevens(N, k, q); unit.append(O.ravel()/sqrt(norm2(N, k, q)))
    assert rel(sum(com(A, com(A, O)) for A in (Jx, Jy, Z)), k*(k+1)*O) < 1e-12
    if q > 0: assert rel(Uz@O@Uz.conj().T, np.cos(.37*q)*O + np.sin(.37*q)*stevens(N, k, -q)) < 1e-13
V = np.array(unit); assert np.abs(V.conj()@V.T - np.eye(len(ops))).max() < 1e-13
# singular values of the band maps and norm of their product
def band_map(q):
    cols = []
    for s in range(N-q+1):
        E = np.zeros((N+1, N+1)); E[s+q, s] = 1; cols.append(np.diag(com(E, Jm), -(q-1)))
    return np.array(cols).T
T = np.eye(N+1)
for q in range(1, N+1):
    sv = np.sort(np.linalg.svd(band_map(q), compute_uv=False))
    assert np.allclose(sv, [sqrt((r+q)*(r-q+1)) for r in range(q, N+1)], rtol=1e-12)
    T = T@band_map(q)
    assert abs(np.linalg.norm(T, 2)/sqrt(fac(N+q)/fac(N-q)) - 1) < 1e-12
for n in range(1, 90): assert sum(comb(n+k, 2*k) for k in range(n+1)) == sp.fibonacci(2*n+1)

zs, Xs = sp.symbols('z X')
for q in range(4, -1, -1): print(f"k=4 q={q}: F={chain(4)[1][q]}, p = {sp.expand(ev(chain(4)[0][q], zs, Xs))}")
for k in (2, 6, 8): print(f"F_{k},q for q=0..{k}:", [chain(k)[1][q] for q in range(k+1)])
print("J=7/2, P_0(s) of k=4, s=0..7:", grid(7, 4)[0])
print("J=7/2, diagonal of O_4^0:", [v//chain(4)[1][0] for v in grid(7, 4)[0]])
big = lambda k, raw: max(abs(c)*(chain(k)[1][q] if raw else 1)
                         for q in range(k+1) for r in chain(k)[0][q] for c in r)
for name, raw in (("raw", 1), ("primitive", 0)):
    print(f"first rank with {name} coefficient above 2^53, 2^63:",
          [next(k for k in range(1, 41) if big(k, raw) > 2**b) for b in (53, 63)])
kbad = next(k for k in range(1, 31) if raw_chain(k, 1.0) != raw_chain(k, 1))
assert big(kbad, 1) > 2**50
print("first rank where the float64 recurrence is inexact:", kbad)
print(f"unit round-off u = {u:.3e}")
print(f"integer route, worst relative error / u: J=7/2 {worst/u:.2f}, J=30 {worst_hi/u:.2f}")
Amax = lambda n: max((sqrt(comb(n+k, 2*k)), k) for k in range(n+1))
for n in (16, 60): print(f"J={n//2}: largest A = {Amax(n)[0]:.3e} at k = {Amax(n)[1]}")
print("smallest 2J with u*A_max >= 1:", next(n for n in range(1, 200) if u*Amax(n)[0] >= 1))
# round-off table, J = 30, q = 0
N = 60; Jp, Jm, Z = spin(N); ms = np.diag(Z); Xi = 30*31
print("J=30, q=0 relative errors: k, A, commutator error, kappa, Horner error")
for k in (6, 12, 27, 45, 60):
    R = np.eye(N+1)
    for _ in range(k): R = R@Jp
    for _ in range(k): R = com(R, Jm)
    exact = np.array([float(v) for v in grid(N, k)[0]]); A = sqrt(comb(N+k, 2*k))
    ec = rel(np.diag(R), exact)
    assert ec < 5*k*u*A and (A < 1e6 or ec > 1e-3*u*A)
    p, F = chain(k); c = [float(sum(a*Xi**i for i, a in enumerate(r))) for r in p[0]]
    ex = np.array([float(Fr(v, F[0])) for v in grid(N, k)[0]]); sc = np.abs(ex).max()
    kap = np.linalg.norm(np.polyval(np.abs(c[::-1]), np.abs(ms))/sc)/np.linalg.norm(ex/sc)
    eh = rel(np.polyval(c[::-1], ms), ex)
    assert eh < (2*k+2)*u*kap and (kap < 1e10 or eh > 1e-4*u*kap)
    print(f"  {k:2d}  {A:.2e}  {ec:.2e}  {kap:.2e}  {eh:.2e}")
    if k == 27:
        err = (np.diag(R) - exact)/np.abs(exact).max(); w = []
        for r in range(N+1):
            v = np.array([float(t) for t in grid(N, r)[0]]); v /= np.abs(v).max()
            w.append((err@v)**2/(v@v))
        assert abs(sum(w)/(err@err) - 1) < 1e-10 and sum(w[k+1:])/sum(w) > 0.999
        low, peak = sum(w[:k+1])/sum(w), int(np.argmax(w))
print(f"k=27 error: weight in ranks <= 27 is {low:.1e}, dominant rank {peak}")
# cubic model, J = 15/2: ratios from classical polynomials, invariance tested on matrices
def classical(k, q, x_, y_, z_):
    top = sum(chain(k)[0][q][k-q-2*i][i]*z_**(k-q-2*i)*(x_*x_+y_*y_+z_*z_)**i for i in range((k-q)//2+1))
    return top*sum(comb(q, 2*j)*(-1)**j*x_**(q-2*j)*y_**(2*j) for j in range(q//2+1))
N = 15; Jp, Jm, Z = spin(N); U = expm(-0.25j*pi*(Jp+Jm)); cub, ratio = {}, {}
for k in (4, 6, 8):
    qs = range(0, k+1, 4)
    ns = sp.Matrix([[classical(k, q, a, b, d) - classical(k, q, d, a, b) for q in qs]
                    for a, b, d in ((0, 0, 1), (1, 2, 3), (2, 1, 5), (1, 3, 4))]).nullspace()
    assert len(ns) == 1
    ratio[k] = [t/ns[0][0] for t in ns[0]]
    cub[k] = sum(float(t)*stevens(N, k, q) for t, q in zip(ratio[k], qs))
    assert rel(U@cub[k]@U.conj().T, cub[k]) < 1e-11
    assert rel(U@stevens(N, k, 0)@U.conj().T, stevens(N, k, 0)) > 0.1
    print(f"cubic ratios k={k}, q=0,4,..:", ratio[k])
assert ratio[4] == [1, 5] and ratio[6] == [1, -21]
B = {4: 1e-6, 6: 1e-8, 8: 1e-10}
print("J=15/2 model: B4, B6, B8 =", B[4], B[6], B[8], "eV")
print("<J,J|O_k^0|J,J> for k=4,6,8:", [round(element(N, k, 0, N)) for k in B])
for label, ks in (("B8=0", (4, 6)), ("full", (4, 6, 8))):
    E = np.linalg.eigvalsh(sum(B[k]*cub[k] for k in ks))
    groups = np.split(E, np.where(np.diff(E) > 1e-9)[0] + 1)
    assert sorted(len(g) for g in groups) == [2, 2, 4, 4, 4] and abs(E.sum()) < 1e-13
    tr2 = sum(B[k]**2*float(t)**2*norm2(N, k, 4*i) for k in ks for i, t in enumerate(ratio[k]))
    assert abs((E@E)/tr2 - 1) < 1e-12
    for g in groups: print(f"{label}: E = {g.mean():+.6f} eV, degeneracy {len(g)}")
    D = E[-1] - E[0]
    print(f"{label}: Tr H^2 = {tr2:.6e} eV^2")
    print(f"{label}: splitting = {D:.6f} eV = {D*const.e/(const.h*const.c*100):.2f} cm^-1")
print("no test failed")
```

Running it gives:

```
k=4 q=4: F=1, p = 1
k=4 q=3: F=4, p = 2*z + 3
k=4 q=2: F=8, p = -X + 7*z**2 + 14*z + 9
k=4 q=1: F=24, p = -6*X*z - 3*X + 14*z**3 + 21*z**2 + 19*z + 6
k=4 q=0: F=48, p = 3*X**2 - 30*X*z**2 - 6*X + 35*z**4 + 25*z**2
F_2,q for q=0..2: [4, 2, 1]
F_6,q for q=0..6: [2880, 1440, 360, 60, 12, 6, 1]
F_8,q for q=0..8: [80640, 40320, 40320, 6720, 672, 336, 16, 8, 1]
J=7/2, P_0(s) of k=4, s=0..7: [20160, -37440, -8640, 25920, 25920, -8640, -37440, 20160]
J=7/2, diagonal of O_4^0: [420, -780, -180, 540, 540, -180, -780, 420]
first rank with raw coefficient above 2^53, 2^63: [12, 13]
first rank with primitive coefficient above 2^53, 2^63: [18, 21]
first rank where the float64 recurrence is inexact: 13
unit round-off u = 1.110e-16
integer route, worst relative error / u: J=7/2 1.16, J=30 2.35
J=8: largest A = 9.040e+02 at k = 7
J=30: largest A = 1.025e+12 at k = 27
smallest 2J with u*A_max >= 1: 80
J=30, q=0 relative errors: k, A, commutator error, kappa, Horner error
   6  2.22e+06  1.03e-10  4.91e+01  0.00e+00
  12  2.82e+09  9.86e-08  7.34e+03  2.09e-14
  27  1.03e+12  7.33e-05  5.15e+09  1.44e-07
  45  7.46e+08  2.24e-07  7.15e+17  2.62e+01
  60  1.00e+00  1.42e-15  8.85e+27  5.72e+10
k=27 error: weight in ranks <= 27 is 2.3e-23, dominant rank 60
cubic ratios k=4, q=0,4,..: [1, 5]
cubic ratios k=6, q=0,4,..: [1, -21]
cubic ratios k=8, q=0,4,..: [1, 28, 65]
J=15/2 model: B4, B6, B8 = 1e-06 1e-08 1e-10 eV
<J,J|O_k^0|J,J> for k=4,6,8: [16380, 900900, 129729600]
B8=0: E = -0.044803 eV, degeneracy 2
B8=0: E = -0.024370 eV, degeneracy 4
B8=0: E = -0.004174 eV, degeneracy 4
B8=0: E = +0.012096 eV, degeneracy 2
B8=0: E = +0.044897 eV, degeneracy 4
B8=0: Tr H^2 = 1.481560e-02 eV^2
B8=0: splitting = 0.089701 eV = 723.48 cm^-1
full: E = -0.107073 eV, degeneracy 2
full: E = -0.048646 eV, degeneracy 4
full: E = +0.030069 eV, degeneracy 4
full: E = +0.046107 eV, degeneracy 4
full: E = +0.052013 eV, degeneracy 2
full: Tr H^2 = 4.992571e-02 eV^2
full: splitting = 0.159086 eV = 1283.12 cm^-1
no test failed
```
